# Equivalent noise temperature of a Schottky junction with series resistance: test program

```python
"""
Result under test: an ideal forward-biased Schottky junction in series with R
has T_eq = T*(r/2 + R)/(r + R), where r = k*T/(q*I), about 192 K for
T = 300 K, I = 1 mA, R = 10 ohm.
T: physical temperature; I: dc current; r: small-signal junction resistance;
T_eq: temperature at which a resistor r + R has the same noise.
All spectral densities are one-sided. Material values are rough GaAs values.
"""
import numpy as np
from scipy.constants import k, e as q, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq

T, I, R = 300.0, 1e-3, 10.0
VT = k * T / q

# Rough GaAs diode parameters, SI units except barrier in eV
diameter, barrier, doping = 10e-6, 0.80, 1e23
mass, eps = 0.067 * m_e, 12.9 * epsilon_0
area = pi * diameter**2 / 4
richardson = 4 * pi * q * mass * k**2 / h**3
emission_limit = area * richardson * T**2
Is = emission_limit * np.exp(-barrier / VT)


def diode_current(V):
    return Is * np.expm1(V / VT)


def slope(function, x, step=1e-5):
    return (function(x + step) - function(x - step)) / (2 * step)


def network_temperature(S_current, r_junction, T_series=T):
    S_voltage = S_current * r_junction**2 + 4 * k * T_series * R
    return S_voltage / (4 * k * (r_junction + R))


def ideal_temperature(current, temperature=T):
    r_here = k * temperature / (q * current)
    return temperature * (r_here / 2 + R) / (r_here + R)


# Junction resistance from the slope of the diode law
V = VT * np.log1p(I / Is)
r = VT / I
r_slope = 1 / slope(diode_current, V)
assert abs(r_slope / r - 1) < 1e-6

# Shot noise from simulated arrival times; time unit = mean interval
rng = np.random.default_rng(12345)


def noise_over_shot(shape):
    intervals = rng.gamma(shape, 1 / shape, 1020000)
    times = np.cumsum(intervals)
    bins = 1000000
    assert times[-1] > bins
    counts = np.bincount(times.astype(int))[:bins]
    spectrum = 2 * np.abs(np.fft.rfft(counts - counts.mean()))**2 / bins
    return spectrum[1:10001].mean() / (2 * counts.mean())


fano_independent = noise_over_shot(1.0)
fano_regular = noise_over_shot(2.0)
# Statistical error of each average is about one percent
assert abs(fano_independent - 1) < 0.05
assert abs(fano_regular - 0.5) < 0.03

# Two opposite streams at zero bias must reproduce equilibrium noise
S_zero = 2 * q * (Is + Is)
T_zero = S_zero / (4 * k * slope(diode_current, 0.0))
assert abs(T_zero / T - 1) < 1e-6


def capacitor_temperature_ratio(parts, charging=0.02):
    """Stationary voltage variance, as temperature over T.
    Drive adds charge q/parts; each emission event removes charge q.
    charging = q^2/(C*k*T); voltage is measured from the bias point."""
    half = int(8 * parts * np.sqrt(0.5 / charging))
    x = np.arange(-half, half + 1) * charging / parts
    size = len(x)
    rates = np.zeros((size, size))
    i = np.arange(size - 1)
    rates[i + 1, i] += parts
    j = np.arange(parts, size)
    rates[j - parts, j] += np.exp(x[parts:])
    rates -= np.diag(rates.sum(axis=0))
    rates[-1] = 1.0
    target = np.zeros(size)
    target[-1] = 1.0
    p = np.linalg.solve(rates, target)
    mean = p @ x
    return (p @ (x - mean)**2) / charging


# Extrapolate to a steady, noiseless drive
ratio_8 = capacitor_temperature_ratio(8)
ratio_16 = capacitor_temperature_ratio(16)
junction_ratio = 2 * ratio_16 - ratio_8
# Finite electron charge on the capacitor leaves an error below one percent
assert abs(junction_ratio - 0.5) < 0.005

# Integrated resistor noise must satisfy equipartition on a capacitor
C_test = 1e-12
integral = quad(lambda u: 4 * k * T * R / (k * T) / (1 + u**2),
                0, np.inf)[0] * k * T / (2 * pi * R * C_test)
assert abs(C_test * integral / (k * T) - 1) < 1e-8

# Noise contributions and equivalent temperature
S_shot = 2 * q * I
S_junction = S_shot * r**2
S_resistor = 4 * k * T * R
S_total = S_junction + S_resistor
T_eq = ideal_temperature(I)


def load_power(load):
    """Power per hertz in a noiseless load, by nodal analysis."""
    Y = np.array([[1 / r_slope + 1 / R, -1 / R],
                  [-1 / R, 1 / R + 1 / load]])
    sources = [(2 * q * (I + 2 * Is), [1.0, 0.0]),
               (4 * k * T / R, [1.0, -1.0])]
    return sum(S * np.linalg.solve(Y, np.array(inject))[1]**2 / load
               for S, inject in sources)


T_matched = load_power(r + R) / k
assert abs(T_matched / T_eq - 1) < 1e-6
for load in (5.0, 50.0, 500.0):
    hot_resistor = 4 * k * T_eq * (r + R) * load / (r + R + load)**2
    assert abs(load_power(load) / hot_resistor - 1) < 1e-6
assert abs(T_eq - 192) < 0.5

# Limits: small and large current, both far above saturation current
assert abs(ideal_temperature(1e-7) / (T / 2) - 1) < 1e-3
assert abs(ideal_temperature(10.0) / T - 1) < 1e-3

# Image force: solve the bias and take the ideality from the slope
Nc = 2 * (2 * pi * mass * k * T / h**2)**1.5
built_in = barrier - VT * np.log(Nc / doping)


def lowering(bias):
    field = np.sqrt(2 * q * doping * (built_in - bias - VT) / eps)
    return np.sqrt(q * field / (4 * pi * eps))


def image_current(bias):
    return diode_current(bias) * np.exp(lowering(bias) / VT)


V_image = brentq(lambda v: image_current(v) - I, 0.3,
                 built_in - VT - 0.02)
n_image = I / (VT * slope(image_current, V_image))
bending = built_in - V_image
n_formula = 1 / (1 - lowering(V_image) / (4 * (bending - VT)))
assert abs(n_image / n_formula - 1) < 1e-5
assert bending > 3 * VT
T_image = network_temperature(S_shot, n_image * r)

# Characteristic-energy formula for tunnelling, energies in eV. It is too low
# here: its optimum energy lies less than k*T below the barrier top.
E00 = hbar / 2 * np.sqrt(doping / (mass * eps))
n_tunnel = (E00 / VT) / np.tanh(E00 / VT)
T_tunnel = network_temperature(S_shot, n_tunnel * r)
T_both = network_temperature(S_shot, n_image * n_tunnel * r)

# Self-heating of a disc contact on a thick substrate
thermal_conductivity = 46.0
R_thermal = 1 / (2 * thermal_conductivity * diameter)
heating = R_thermal * (I * V_image + I**2 * R)
T_heated = ideal_temperature(I, T + heating)

# Capacitance and flicker noise at the measuring frequency
frequency, flicker_corner = 1e9, 1e6
width = np.sqrt(2 * eps * (bending - VT) / (q * doping))
capacitance = eps * area / width
corner = 1 / (2 * pi * r * capacitance)
Z = 1 / (1 / r + 2j * pi * frequency * capacitance)
T_capacitive = ((S_shot * abs(Z)**2 + S_resistor)
                / (4 * k * (Z.real + R)))
T_flicker = network_temperature(
    S_shot * (1 + flicker_corner / frequency), r)

# Fermi occupation of the emitted stream; energies in units of k*T


def occupation(u, eta):
    return 1 / (1 + np.exp(u - eta))


def flux(eta):
    return quad(lambda u: u * occupation(u, eta), 0, 60,
                epsabs=1e-14, epsrel=1e-11)[0]


top_occupation = I / emission_limit
eta = brentq(lambda y: flux(y) - top_occupation, -15, 0)
flux_noise = quad(lambda u: u * occupation(u, eta)
                  * (1 - occupation(u, eta)), 0, 60,
                  epsabs=1e-14, epsrel=1e-11)[0]
flux_slope = slope(flux, eta, 1e-3)
assert abs(flux_noise / flux_slope - 1) < 1e-5
T_fermi = network_temperature(S_shot * flux_noise / flux(eta),
                              r * flux(eta) / flux_slope)

# Carrier heating in the series region: rough mobility and relaxation time
mobility, energy_time = 0.45, 1e-12
drift = I / (area * q * doping)
field_series = drift / mobility
electron_heating = 2 * q * field_series * drift * energy_time / (3 * k)
T_hot = network_temperature(S_shot, r, T + electron_heating)

print(f"Temperature: {T:.0f} K")
print(f"Forward current: {I*1e3:.1f} mA")
print(f"Series resistance: {R:.1f} ohm")
print(f"Thermal voltage kT/q: {VT*1e3:.3f} mV")
print(f"Junction resistance r: {r:.3f} ohm")
print(f"Total small-signal resistance: {r+R:.3f} ohm")
print(f"Shot-noise current density: {np.sqrt(S_shot)*1e12:.2f} pA/sqrt(Hz)")
print(f"Junction noise power density: {S_junction:.4e} V^2/Hz")
print(f"Resistor noise power density: {S_resistor:.4e} V^2/Hz")
print(f"Total noise power density: {S_total:.4e} V^2/Hz")
print(f"Total noise voltage: {np.sqrt(S_total)*1e9:.4f} nV/sqrt(Hz)")
print(f"Junction noise temperature: {S_junction/(4*k*r):.2f} K")
print(f"EQUIVALENT NOISE TEMPERATURE: {T_eq:.2f} K")
print(f"Same, from matched-load power: {T_matched:.2f} K")
print(f"Unweighted mean (wrong): {(T/2+T)/2:.1f} K")
T_rms = (np.sqrt(S_junction) + np.sqrt(S_resistor))**2 / (4*k*(r+R))
print(f"Adding rms voltages (wrong): {T_rms:.1f} K")
print(f"Ideal T_eq at 0.1 mA: {ideal_temperature(1e-4):.1f} K")
print(f"Ideal T_eq at 3 mA: {ideal_temperature(3e-3):.1f} K")
print(f"Simulated noise/2qI, independent: {fano_independent:.3f}")
print(f"Simulated noise/2qI, more regular: {fano_regular:.3f}")
print(f"Master-equation junction T_j/T: {junction_ratio:.4f}")
print(f"Zero-bias junction noise temperature: {T_zero:.2f} K")
print(f"Contact diameter: {diameter*1e6:.0f} um")
print(f"Barrier height: {barrier:.2f} eV")
print(f"Doping: {doping*1e-6:.1e} cm^-3")
print(f"Saturation current: {Is:.2e} A")
print(f"Current density: {I/area*1e-4:.0f} A/cm2")
print(f"Ideal junction voltage: {V:.3f} V")
print(f"Dc ratio V/I of ideal junction: {V/I:.0f} ohm")
print(f"Junction voltage with image force: {V_image:.3f} V")
print(f"Remaining band bending: {bending:.3f} V")
print(f"Image-force lowering: {lowering(V_image)*1e3:.1f} meV")
print(f"Ideality from image force: {n_image:.4f}")
print(f"T_eq shift, image force: {T_image-T_eq:+.2f} K")
print(f"Tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"Ideality from simple tunnelling formula (too low): {n_tunnel:.4f}")
print(f"T_eq shift, simple tunnelling formula (too low): {T_tunnel-T_eq:+.2f} K")
print(f"T_eq, image force and simple tunnelling formula (too low): {T_both:.1f} K")
print(f"Spreading thermal resistance: {R_thermal:.0f} K/W")
print(f"Self-heating: {heating:.2f} K")
print(f"T_eq shift, self-heating: {T_heated-T_eq:+.2f} K")
print(f"Junction capacitance: {capacitance*1e12:.3f} pF")
print(f"Junction RC corner: {corner*1e-9:.1f} GHz")
print(f"Measuring frequency: {frequency*1e-9:.1f} GHz")
print(f"T_eq shift, capacitance: {T_capacitive-T_eq:+.3f} K")
print(f"Assumed flicker corner: {flicker_corner*1e-6:.1f} MHz")
print(f"T_eq shift, flicker noise: {T_flicker-T_eq:+.3f} K")
print(f"Occupation at barrier top: {np.exp(eta):.2e}")
print(f"T_eq shift, Fermi occupation: {T_fermi-T_eq:+.4f} K")
print(f"Field in series region: {field_series*1e-2:.1f} V/cm")
print(f"Carrier heating there: {electron_heating:.4f} K")
print(f"T_eq shift, carrier heating: {T_hot-T_eq:+.4f} K")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K
Forward current: 1.0 mA
Series resistance: 10.0 ohm
Thermal voltage kT/q: 25.852 mV
Junction resistance r: 25.852 ohm
Total small-signal resistance: 35.852 ohm
Shot-noise current density: 17.90 pA/sqrt(Hz)
Junction noise power density: 2.1416e-19 V^2/Hz
Resistor noise power density: 1.6568e-19 V^2/Hz
Total noise power density: 3.7983e-19 V^2/Hz
Total noise voltage: 0.6163 nV/sqrt(Hz)
Junction noise temperature: 150.00 K
EQUIVALENT NOISE TEMPERATURE: 191.84 K
Same, from matched-load power: 191.84 K
Unweighted mean (wrong): 225.0 K
Adding rms voltages (wrong): 382.1 K
Ideal T_eq at 0.1 mA: 155.6 K
Ideal T_eq at 3 mA: 230.6 K
Simulated noise/2qI, independent: 1.008
Simulated noise/2qI, more regular: 0.503
Master-equation junction T_j/T: 0.5008
Zero-bias junction noise temperature: 300.00 K
Contact diameter: 10 um
Barrier height: 0.80 eV
Doping: 1.0e+17 cm^-3
Saturation current: 2.07e-14 A
Current density: 1273 A/cm2
Ideal junction voltage: 0.636 V
Dc ratio V/I of ideal junction: 636 ohm
Junction voltage with image force: 0.610 V
Remaining band bending: 0.152 V
Image-force lowering: 25.8 meV
Ideality from image force: 1.0539
T_eq shift, image force: +4.35 K
Tunnelling energy E00: 6.32 meV
Ideality from simple tunnelling formula (too low): 1.0198
T_eq shift, simple tunnelling formula (too low): +1.57 K
T_eq, image force and simple tunnelling formula (too low): 197.9 K
Spreading thermal resistance: 1087 K/W
Self-heating: 0.67 K
T_eq shift, self-heating: +0.36 K
Junction capacitance: 0.212 pF
Junction RC corner: 29.1 GHz
Measuring frequency: 1.0 GHz
T_eq shift, capacitance: +0.036 K
Assumed flicker corner: 1.0 MHz
T_eq shift, flicker noise: +0.108 K
Occupation at barrier top: 1.76e-03
T_eq shift, Fermi occupation: -0.0133 K
Field in series region: 17.7 V/cm
Carrier heating there: 0.0109 K
T_eq shift, carrier heating: +0.0030 K
ALL CHECKS PASSED
```
